# Appendix A. Davisson–Germer conditions with refraction by the inner potential

## A.1 Premises and conventions

An electron of mass $m$ and vacuum kinetic energy $E>0$ falls on a crystal with a flat surface. The crystal fills $z>0$, the $z$ axis points into it, and $\boldsymbol\rho=(x,y)$ is the position parallel to the surface. The time factor is $e^{-iEt/\hbar}$ with $\hbar=h/2\pi$, so a wave $e^{iqz}$ with $q>0$ travels into the crystal. The symbols $V$, $V_0$ and $w$ denote potential energies, and the vacuum level is the zero of energy. The glancing angle $\theta_g$ is measured from the surface plane, and a prime on an angle marks its value inside the crystal.

**P1. Elastic scattering.** Spin is left out, and the electron obeys the Schrödinger equation

$$
-\frac{\hbar^2}{2m}\nabla^2\psi+V\psi=E\psi \tag{A1}
$$

with a static, real, bounded potential that vanishes for $z<0$. Both $\psi$ and its gradient are then continuous.

**P2. Lateral periodicity.** The potential satisfies $V(\boldsymbol\rho+\mathbf R,z)=V(\boldsymbol\rho,z)$ for every vector $\mathbf R$ of a surface lattice with primitive vectors $\mathbf a_1$ and $\mathbf a_2$.

**P3. Inner potential and stacking.** Inside the crystal,

$$
V=-V_0+w(\boldsymbol\rho,z),\qquad V_0>0 . \tag{A2}
$$

In the slab $0<z<Nd$, made of $N\ge2$ layers, $w$ coincides with a function that has zero mean over a unit cell and the periods $\mathbf a_1$, $\mathbf a_2$ and $\mathbf a_3=\mathbf s+d\,\hat{\mathbf z}$. Here $d$ is the layer spacing and $\mathbf s$ is the lateral offset between successive layers. The inner potential $V_0$ is thus the depth of the mean potential below the vacuum level. For $z>Nd$ we set $w=0$, so that no wave returns from a rear surface.

**P4. Boundary conditions.** One plane wave of unit amplitude is incident from the vacuum. Every other wave travels away from the slab or decays away from it. These conditions are taken to fix the solution uniquely.

**P5. Single scattering by the lattice.** The modulation $w$ is weak enough, at the given $N$, for the amplitudes to be taken to first order in $w$. The step of height $V_0$ is kept to all orders.

## A.2 Conservation of parallel momentum

The incident wave is $\exp[i(\mathbf k_\parallel\cdot\boldsymbol\rho+q_0z)]$. Inserting it in (A1) with $V=0$ gives its wave number $k$ and its de Broglie wavelength $\lambda$:

$$
k=\frac{\sqrt{2mE}}{\hbar},\qquad \lambda=\frac{2\pi}{k}=\frac{h}{\sqrt{2mE}},\qquad |\mathbf k_\parallel|=k\cos\theta_g,\qquad q_0=k\sin\theta_g . \tag{A3}
$$

Let $\psi$ be the solution that belongs to this incident wave, and consider the function $e^{-i\mathbf k_\parallel\cdot\mathbf R}\,\psi(\boldsymbol\rho+\mathbf R,z)$. By P2 it solves (A1). It contains the same incident wave, because the prefactor cancels the phase gained in the translation, and its other waves are still outgoing or decaying. By P4 it equals $\psi$. Hence $e^{-i\mathbf k_\parallel\cdot\boldsymbol\rho}\psi$ has the periodicity of the surface lattice and can be expanded in a Fourier series:

$$
\psi(\boldsymbol\rho,z)=\sum_{\mathbf G}\phi_{\mathbf G}(z)\,e^{i(\mathbf k_\parallel+\mathbf G)\cdot\boldsymbol\rho}. \tag{A4}
$$

The sum runs over the two-dimensional reciprocal lattice, the vectors $\mathbf G$ for which $\mathbf G\cdot\mathbf R$ is a multiple of $2\pi$ for every $\mathbf R$. Equation (A4) states that the parallel momentum is conserved up to $\hbar\mathbf G$.

In the vacuum the Fourier components decouple, and each obeys

$$
\frac{d^2\phi_{\mathbf G}}{dz^2}+q_{\mathbf G}^2\,\phi_{\mathbf G}=0,\qquad q_{\mathbf G}^2=k^2-|\mathbf k_\parallel+\mathbf G|^2 . \tag{A5}
$$

A component with $q_{\mathbf G}^2<0$ decays into the vacuum. A component with $q_{\mathbf G}^2>0$ is called open. For it we take $q_{\mathbf G}>0$, and it contains an outgoing beam with wave vector $(\mathbf k_\parallel+\mathbf G,\,-q_{\mathbf G})$, whose length is $k$. The beam $\mathbf G=0$ is the specular beam, which leaves at the glancing angle of incidence.

To express this in angles, put the $x$ axis along $\mathbf a_1$. The lattice points then form rows parallel to $x$, and the distance $a$ between adjacent rows is the $y$ component of $\mathbf a_2$, taken positive. A reciprocal vector perpendicular to the rows has $\mathbf G\cdot\mathbf a_1=0$ and $\mathbf G\cdot\mathbf a_2=G_ya=2\pi\ell$, with $\ell$ an integer. Let $\theta$ be the angle between the outgoing beam and the $xz$ plane, signed so that the $y$ component of the wave vector is $k\sin\theta$. Define $\theta_i$ in the same way for the incident beam. The $y$ component of the conservation law reads $k\sin\theta=k\sin\theta_i+2\pi\ell/a$, or

$$
a\,(\sin\theta-\sin\theta_i)=\ell\lambda . \tag{A6}
$$

For $\theta_i=0$ this is the Davisson–Germer grating condition,

$$
\boxed{\;a\sin\theta=\frac{\ell\,h}{\sqrt{2mE}}\;} \tag{A7}
$$

It applies in two geometries. At normal incidence the outgoing beam lies in the $yz$ plane, and $\theta$ is its angle from the surface normal. For incidence along the rows, $\theta$ is the deflection out of the plane of incidence. In that case (A5) becomes $q_{\mathbf G}^2=k^2(\sin^2\theta_g-\sin^2\theta)$, so the beam is open when $\theta_g>|\theta|$.

The argument used the periodicity of $V$ and none of its values inside the crystal. At given energy and incidence, the directions of the beams are therefore independent of $V_0$ and of the strength of $w$.

## A.3 Refraction at the potential step

Set $w=0$ for this section. Inside the crystal (A1) has plane-wave solutions with kinetic energy $E+V_0$. Their wave number $K$ defines the refractive index $\mu$:

$$
K=\frac{\sqrt{2m(E+V_0)}}{\hbar},\qquad \mu=\frac{K}{k}=\sqrt{1+\frac{V_0}{E}} . \tag{A8}
$$

Continuity at every point of the plane $z=0$ requires the same parallel wave vector on both sides. The normal wave number $Q_{\mathbf G}>0$ of an open beam inside the crystal therefore obeys

$$
Q_{\mathbf G}^2=K^2-|\mathbf k_\parallel+\mathbf G|^2=q_{\mathbf G}^2+\frac{2mV_0}{\hbar^2}. \tag{A9}
$$

For the incident beam, equality of the parallel components is Snell's law, $\cos\theta_g=\mu\cos\theta_g'$. With $Q_0=K\sin\theta_g'$, multiplying (A9) by $\hbar^2/2m$ gives

$$
\frac{\hbar^2Q_0^2}{2m}=(E+V_0)\sin^2\theta_g'=E\sin^2\theta_g+V_0 . \tag{A10}
$$

The whole energy $V_0$ is added to the motion along the normal. As $\theta_g$ tends to zero, the internal angle tends to a critical value $\theta_c'$ given by

$$
\sin^2\theta_c'=\frac{V_0}{E+V_0}. \tag{A11}
$$

An internal wave at a smaller glancing angle has $q^2<0$ in the vacuum and connects to no travelling wave there.

Refraction also shows how $V_0$ drops out of (A7). Inside the crystal the wavelength is $\lambda/\mu$, so the grating condition there is $a\sin\theta'=\ell\lambda/\mu$. On leaving, the beam keeps the $y$ component of its wave vector, so $\sin\theta=\mu\sin\theta'$. The two factors of $\mu$ cancel.

The next section needs the solution of the step problem for each open beam. For a wave arriving from the vacuum it is

$$
\chi_{\mathbf G}(z)=
\begin{cases}
e^{iq_{\mathbf G}z}+r_{\mathbf G}\,e^{-iq_{\mathbf G}z}, & z<0,\\
t_{\mathbf G}\,e^{iQ_{\mathbf G}z}, & z>0 .
\end{cases} \tag{A12}
$$

Continuity of the function gives $1+r_{\mathbf G}=t_{\mathbf G}$, and continuity of its slope gives $q_{\mathbf G}(1-r_{\mathbf G})=Q_{\mathbf G}t_{\mathbf G}$. Solving these equations and using (A9),

$$
t_{\mathbf G}=\frac{2q_{\mathbf G}}{q_{\mathbf G}+Q_{\mathbf G}},\qquad
r_{\mathbf G}=\frac{q_{\mathbf G}-Q_{\mathbf G}}{q_{\mathbf G}+Q_{\mathbf G}}=-\frac{2mV_0/\hbar^2}{(q_{\mathbf G}+Q_{\mathbf G})^2}. \tag{A13}
$$

Both $q_0$ and $Q_0$ grow with $\theta_g$, so $|r_0|$ falls monotonically. The step by itself produces no sequence of reflection maxima.

## A.4 Amplitudes to first order in the lattice potential

Restore the modulation and expand it as $w=\sum_{\mathbf G}w_{\mathbf G}(z)\,e^{i\mathbf G\cdot\boldsymbol\rho}$. At zeroth order in $w$ the wave function is $\chi_0(z)\,e^{i\mathbf k_\parallel\cdot\boldsymbol\rho}$. Insert (A4) in (A1) and collect the terms of first order that carry the factor $e^{i(\mathbf k_\parallel+\mathbf G)\cdot\boldsymbol\rho}$. The first-order part $f_{\mathbf G}$ of $\phi_{\mathbf G}$ then obeys

$$
\frac{d^2f_{\mathbf G}}{dz^2}+\kappa_{\mathbf G}^2(z)\,f_{\mathbf G}=\frac{2m}{\hbar^2}\,w_{\mathbf G}(z)\,\chi_0(z), \tag{A14}
$$

where $\kappa_{\mathbf G}$ equals $q_{\mathbf G}$ for $z<0$ and $Q_{\mathbf G}$ for $z>0$. By P4, $f_{\mathbf G}=A_{\mathbf G}\,e^{-iq_{\mathbf G}z}$ in the vacuum, and $f_{\mathbf G}$ is proportional to $e^{iQ_{\mathbf G}z}$ for $z>Nd$. The coefficient $A_{\mathbf G}$ is the amplitude that the lattice sends into the beam $\mathbf G$.

To find it, form the Wronskian

$$
W=\chi_{\mathbf G}\frac{df_{\mathbf G}}{dz}-f_{\mathbf G}\frac{d\chi_{\mathbf G}}{dz}.
$$

Since $\chi_{\mathbf G}$ solves (A14) with zero on the right, the terms in $\kappa_{\mathbf G}^2$ cancel on differentiation:

$$
\frac{dW}{dz}=\frac{2m}{\hbar^2}\,w_{\mathbf G}\,\chi_{\mathbf G}\,\chi_0 . \tag{A15}
$$

For $z>Nd$ the functions $\chi_{\mathbf G}$ and $f_{\mathbf G}$ are proportional, so $W=0$. For $z<0$, substitution of (A12) gives $W=-2iq_{\mathbf G}A_{\mathbf G}$, the terms in $r_{\mathbf G}$ cancelling. Because $W$ is continuous, the integral of (A15) across the slab equals $2iq_{\mathbf G}A_{\mathbf G}$, and

$$
A_{\mathbf G}=\frac{m\,t_{\mathbf G}\,t_0}{i\hbar^2q_{\mathbf G}}\int_0^{Nd}w_{\mathbf G}(z)\,e^{i(Q_0+Q_{\mathbf G})z}\,dz . \tag{A16}
$$

The phase in the integral contains the internal normal wave numbers, and through them the inner potential.

## A.5 Interference between the layers

Periodicity under $\mathbf a_3$ means $w(\boldsymbol\rho+\mathbf s,z+d)=w(\boldsymbol\rho,z)$ within the slab. Comparing Fourier coefficients gives $w_{\mathbf G}(z+d)=e^{-i\mathbf G\cdot\mathbf s}\,w_{\mathbf G}(z)$. Each layer therefore contributes to (A16) the same integral as the layer above it, multiplied by $e^{i\Phi}$, where

$$
\Phi=(Q_0+Q_{\mathbf G})\,d-\mathbf G\cdot\mathbf s . \tag{A17}
$$

The amplitude factorises into a single-layer integral and a geometric series:

$$
A_{\mathbf G}=\frac{m\,t_{\mathbf G}\,t_0}{i\hbar^2q_{\mathbf G}}\,F_{\mathbf G}\sum_{j=0}^{N-1}e^{ij\Phi},\qquad
F_{\mathbf G}=\int_0^{d}w_{\mathbf G}(z)\,e^{i(Q_0+Q_{\mathbf G})z}\,dz . \tag{A18}
$$

The series sums to $(1-e^{iN\Phi})/(1-e^{i\Phi})$, so

$$
\left|\sum_{j=0}^{N-1}e^{ij\Phi}\right|^2=\frac{\sin^2(N\Phi/2)}{\sin^2(\Phi/2)} . \tag{A19}
$$

This factor reaches its largest value, $N^2$, when all terms are in phase, that is, when

$$
\Phi=2\pi n,\qquad n\ \text{an integer}. \tag{A20}
$$

The nearest zeros lie at a distance $2\pi/N$ on either side. At any other fixed $\Phi$ the factor is bounded by $1/\sin^2(\Phi/2)$, whatever the value of $N$. The remaining factors in (A18) do not contain $N$. With growing $N$, the ratio $|A_{\mathbf G}|^2/N^2$ therefore concentrates on those points (A20) at which $F_{\mathbf G}\neq0$. We define the Bragg maxima as these principal maxima of the interference factor.

At normal incidence (A20) can be solved for the energy. There $Q_0=K$ and $Q_{\mathbf G}^2=K^2-G^2$, with $G=|\mathbf G|$. Writing $p=(2\pi n+\mathbf G\cdot\mathbf s)/d$, the condition is $K+Q_{\mathbf G}=p$. Dividing $K^2-Q_{\mathbf G}^2=G^2$ by it gives $K-Q_{\mathbf G}=G^2/p$, and adding the two relations gives $K=(p^2+G^2)/2p$. By (A8),

$$
E=\frac{\hbar^2}{2m}\left(\frac{p^2+G^2}{2p}\right)^2-V_0 , \tag{A21}
$$

provided that $p>G$ and that the beam is open at this energy. The inner potential thus lowers every energy at which a beam has a Bragg maximum by the same amount $V_0$, while the direction of the beam at each energy is still given by (A7).

## A.6 The specular maxima

For $\mathbf G=0$ the offset $\mathbf s$ drops out of (A17), and (A20) becomes $Q_0d=n\pi$. Since $Q_0>0$, the order $n$ is a positive integer. With $Q_0=K\sin\theta_g'$ this is Bragg's law for the internal angle and the internal wavelength. Snell's law converts it to the external angle:

$$
2d\sin\theta_g'=\frac{n\lambda}{\mu}
\qquad\Longleftrightarrow\qquad
2d\sqrt{\mu^2-\cos^2\theta_g}=n\lambda . \tag{A22}
$$

Substituting $Q_0=n\pi/d$ in (A10), and using $\hbar^2\pi^2/2m=h^2/8m$, gives the refracted Bragg condition

$$
\boxed{\;E\sin^2\theta_g=\frac{n^2h^2}{8md^2}-V_0\;} \tag{A23}
$$

We abbreviate $\varepsilon=h^2/8md^2$ and draw three consequences.

**Accessible orders.** Because $0<\sin^2\theta_g\le1$, order $n$ has an external angle if and only if

$$
V_0<n^2\varepsilon\le E+V_0 . \tag{A24}
$$

The lower bound does not contain $E$. By (A10) and (A11), an order that violates it has an internal Bragg angle no larger than $\theta_c'$.

**Displacement of the maxima.** For $n^2\varepsilon\le E$, let $\theta_B$ be the Bragg angle without refraction, defined by $E\sin^2\theta_B=n^2\varepsilon$. Dividing (A23) by this relation gives

$$
\frac{\sin\theta_g}{\sin\theta_B}=\sqrt{1-\frac{V_0}{n^2\varepsilon}} . \tag{A25}
$$

Each maximum moves to a smaller glancing angle, and the ratio departs most from unity for the lowest accessible order. The ratio is independent of $E$, although $\mu$ tends to unity as $E$ grows, because $V_0$ competes with the energy of normal motion $n^2\varepsilon$. A spacing inferred from the unrefracted law, $d_{\rm app}=n\lambda/(2\sin\theta_g)$, exceeds $d$ by the reciprocal of the ratio (A25).

**Determination of the inner potential.** As a function of $n^2$, the quantity $E\sin^2\theta_g$ is a straight line with slope $\varepsilon$ and intercept $-V_0$. Write (A23) for two orders $n_1\ne n_2$ with glancing angles $\theta_{g1}$ and $\theta_{g2}$. Eliminating $\varepsilon$ gives

$$
V_0=E\,\frac{n_1^2\sin^2\theta_{g2}-n_2^2\sin^2\theta_{g1}}{n_2^2-n_1^2}, \tag{A26}
$$

which requires no knowledge of $d$.

The grating condition (A7) rests on P1, P2 and P4. The conditions (A21) and (A23) rest on all five premises.

## A.7 Relativistic kinematics

To include the relativistic relation between energy and momentum, still without spin, replace (A1) in P1 by the stationary Klein–Gordon equation

$$
(E+mc^2-V)^2\,\psi=\left(-\hbar^2c^2\nabla^2+m^2c^4\right)\psi , \tag{A27}
$$

where $m$ is the rest mass and $E$ remains the vacuum kinetic energy. Expanding the square and dividing by $2mc^2$ gives an equation of the form (A1), with $E$ and $V$ replaced by

$$
E^*=E\left(1+\frac{E}{2mc^2}\right),\qquad V^*=\gamma V-\frac{V^2}{2mc^2},\qquad \gamma=1+\frac{E}{mc^2}. \tag{A28}
$$

The function $V^*$ vanishes in the vacuum and has the lateral periodicity of $V$, so Section A.2 holds with $E^*$ in place of $E$. Inside the crystal, inserting (A2) gives

$$
V^*=-V_0^*+\left(\gamma+\frac{V_0}{mc^2}\right)w-\frac{w^2}{2mc^2},\qquad V_0^*=\gamma V_0+\frac{V_0^2}{2mc^2}. \tag{A29}
$$

Under P5 the term in $w^2$ is dropped, and the constant factor multiplying $w$ rescales the amplitudes without entering the phase $\Phi$. The two conditions become

$$
a\sin\theta=\frac{\ell\,h}{\sqrt{2mE^*}},\qquad E^*\sin^2\theta_g=n^2\varepsilon-V_0^* . \tag{A30}
$$

The index, the critical angle and the formulas (A24) to (A26) carry over with the same replacements, $E\to E^*$ and $V_0\to V_0^*$. The ratio (A25) then depends on the energy through $\gamma$.

## A.8 Numerical illustration: a model of Si(111) at grazing incidence

Take electrons of 15 keV incident on the (111) face of a diamond-structure crystal that serves as a model of silicon. The model has an assumed cubic lattice constant $a_0$ = 0.54 nm and an assumed inner potential $V_0$ = 12 eV. Its potential within the slab is assumed to be a lattice sum of identical, spherically symmetric atomic potentials. All values below are results of this model.

In cubic axes, choose the primitive vectors

$$
\mathbf a_1=\tfrac{a_0}{2}(1,-1,0),\qquad \mathbf a_2=\tfrac{a_0}{2}(0,1,-1),\qquad \mathbf a_3=\tfrac{a_0}{2}(1,1,0),
$$

with $\hat{\mathbf z}=(1,1,1)/\sqrt3$. The first two lie in the surface. The layer spacing and the row spacing are

$$
d=\mathbf a_3\cdot\hat{\mathbf z}=\frac{a_0}{\sqrt3},\qquad a=\frac{|\mathbf a_1\times\mathbf a_2|}{|\mathbf a_1|}=a_0\sqrt{\frac38},
$$

which gives $d$ = 0.312 nm, $a$ = 0.331 nm and $\varepsilon$ = 3.87 eV.

The second atom of the basis is displaced by $\tfrac{a_0}{4}(1,1,1)$, whose component along the normal is $3d/4$. The lateral average $w_0(z)$ is thus a constant plus two identical functions of period $d$, shifted against each other by $3d/4$. At a specular maximum the exponential in $F_0$ is $e^{2\pi inz/d}$. The constant integrates to zero, and the two periodic functions contribute equal integrals apart from a phase. Hence $F_0$ contains the factor

$$
S_n=1+e^{3\pi in/2},\qquad |S_n|^2=4\cos^2\frac{n\pi}{4}. \tag{A31}
$$

The orders $n=2,6,10,\dots$ therefore have zero first-order amplitude.

The relativistic parameters are $\gamma$ = 1.029, $E^*$ = 15.22 keV and $V_0^*$ = 12.35 eV. The wavelength is 9.941 pm, against 10.01 pm from (A3). The refractive index exceeds unity by 4.06 × 10⁻⁴, and the critical internal angle is 1.63°.

The table lists the first five specular orders. The unrefracted angle $\theta_B$ is computed with $E^*$, and the shift is $\theta_B$ minus the relativistic $\theta_g$.

| $n$ | $n^2\varepsilon$ (eV) | $\lvert S_n\rvert^2$ | $\theta_B$ | $\theta_g$ from (A23) | $\theta_g$ from (A30) | Shift |
|---|---|---|---|---|---|---|
| 1 | 3.87 | 2 | 0.91° | none | none | none |
| 2 | 15.47 | 0 | 1.83° | 0.87° | 0.82° | 1.01° |
| 3 | 34.82 | 2 | 2.74° | 2.24° | 2.20° | 0.54° |
| 4 | 61.90 | 4 | 3.66° | 3.31° | 3.27° | 0.39° |
| 5 | 96.72 | 2 | 4.57° | 4.31° | 4.27° | 0.30° |

The first order has $\varepsilon<V_0^*$ and violates (A24): its internal Bragg angle, 0.91°, lies below the critical angle. The second order has an external angle but is removed by (A31). The lowest order that passes both conditions is $n=3$. Refraction moves it from 2.74° to 2.20°, a shift more than ten times the difference of 0.033° between the nonrelativistic and relativistic angles. Read with the unrefracted Bragg law, this maximum would give an apparent spacing of 0.388 nm, which is 24 percent larger than $d$.

With the beam incident along the rows, the side beams $\ell=\pm1$ leave at 1.72° on either side of the plane of incidence, by the first of (A30). This angle is smaller than the glancing angle of the third order, so both side beams are open there. Setting $V_0$ to zero in the model would raise the third specular maximum by 0.54° and leave the deflection of the side beams at 1.72°.